# Silicon multiplet splittings from all-electron and nodeless pseudo-orbitals: verification in Python

```python
"""Slater integrals of silicon from all-electron (AE) and pseudo-orbitals (PS).

Under test, with R^k[rho] = double integral of rho(r) rho(r') r_<^k / r_>^(k+1):
  F2 = R^2[u_3p^2],  G1 = R^1[u_3s u_3p]
  3p^2   : E(1D)-E(3P) = 6/25 F2,  E(1S)-E(3P) = 3/5 F2
  3s 3p^3: E(3S)-E(5S) = 4/3 G1
  error of R^k = 2 * (moment error inside rc) * (outer integral) + inner part
u is the radial function times r, rc the matching radius. PS orbitals are of
Troullier-Martins form. Model: nonrelativistic exchange-only LDA, spherical
unpolarized atom. Hartree atomic units inside, eV and bohr in the output.
"""
import numpy as np
from math import perm
from scipy.constants import physical_constants
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import eval_legendre, roots_jacobi
from numpy.polynomial import Chebyshev, Polynomial, legendre

EV = physical_constants["Hartree energy in eV"][0]
Z = 14
OCCUPATION = {0: [2, 2, 2], 1: [6, 2]}
R_MAX, SCALE, ORDER = 40.0, 2.0, 120

# Gauss-Lobatto spectral grid x in [-1, 1], mapped to r in [0, R_MAX]
x = np.concatenate(([-1.0], roots_jacobi(ORDER - 1, 1, 1)[0], [1.0]))
leg = eval_legendre(ORDER, x)
weight = 2 / (ORDER * (ORDER + 1) * leg**2)
alpha = 2 * SCALE / R_MAX
r_all = SCALE * (1 + x) / (1 - x + alpha)
jac = SCALE * (2 + alpha) / (1 - x + alpha)**2
diff = x[:, None] - x[None, :]
np.fill_diagonal(diff, 1.0)
D = leg[:, None] / leg[None, :] / diff
np.fill_diagonal(D, 0.0)
D[0, 0], D[-1, -1] = -ORDER * (ORDER + 1) / 4, ORDER * (ORDER + 1) / 4
stiff = D.T @ ((weight / jac)[:, None] * D)      # integral of u' v' dr
K = stiff[1:-1, 1:-1]
rg = r_all[1:-1]
mass = (weight * jac)[1:-1]
root_mass = np.sqrt(mass)


def radial_states(potential, l, count):
    h = 0.5 * K / np.outer(root_mass, root_mass)
    h = h + np.diag(potential + l * (l + 1) / (2 * rg**2))
    energy, vec = eigh(h, subset_by_index=[0, count - 1])
    u = vec.T / root_mass
    u *= np.sign(u @ (mass * rg**2))[:, None]     # positive outer lobe
    return energy, u


def multipole_potential(rho, k):
    """r times the order-k potential of rho, from the radial Poisson equation."""
    edge = np.sum(mass * rho * rg**k) / R_MAX**k
    rhs = (2 * k + 1) * mass * rho / rg - stiff[1:-1, -1] * edge
    return np.linalg.solve(K + np.diag(mass * k * (k + 1) / rg**2), rhs)


def slater_poisson(rho, k):
    return np.sum(mass * rho * multipole_potential(rho, k) / rg)


# Self-consistent all-electron atom
r_times_v = -1 - (Z - 1) * np.exp(-2 * rg)
converged = False
for iteration in range(400):
    states = {l: radial_states(r_times_v / rg, l, len(f))
              for l, f in OCCUPATION.items()}
    rho_total = sum(np.array(f) @ states[l][1]**2 for l, f in OCCUPATION.items())
    hartree = multipole_potential(rho_total, 0)
    v_x = -(3 * rho_total / (4 * np.pi * rg**2) / np.pi)**(1 / 3)
    new = -Z + hartree + rg * v_x
    change = np.max(np.abs(new - r_times_v))
    if change < 1e-7:
        converged = True
        break
    r_times_v = r_times_v + 0.4 * (new - r_times_v)
assert converged
v_ks = r_times_v / rg

kinetic = 0.0
for l, occ in OCCUPATION.items():
    for f, u in zip(occ, states[l][1]):
        kinetic += f * (0.5 * u @ K @ u
                        + np.sum(mass * l * (l + 1) / (2 * rg**2) * u**2))
total = kinetic + np.sum(mass * rho_total * (-Z / rg + hartree / (2 * rg)
                                             + 0.75 * v_x))
assert abs(total + kinetic) < 1e-5 * kinetic      # virial theorem

# Valence orbitals as functions of r, and a fine uniform grid
eps = {0: states[0][0][2], 1: states[1][0][1]}
u_nodes = {0: states[0][1][2], 1: states[1][1][1]}
vander = legendre.legvander(x, ORDER)
coef = {l: np.linalg.solve(vander, np.concatenate(([0], u_nodes[l], [0])))
        for l in (0, 1)}


def u_ae(r, l):
    return legendre.legval((r * (1 + alpha) - SCALE) / (r + SCALE), coef[l])


r = np.linspace(0, R_MAX, 20001)
step = r[1]
ae = {l: u_ae(r, l) for l in (0, 1)}


def integral(grid, f):
    return float(CubicSpline(grid, f).integrate(grid[0], grid[-1]))


def slater(grid, rho, k):
    """R^k from its definition, as an ordered double integral from r = 0."""
    moment = CubicSpline(grid, rho * grid**k).antiderivative()(grid)
    f = np.zeros_like(grid)
    f[1:] = rho[1:] / grid[1:]**(k + 1) * moment[1:]
    return 2 * integral(grid, f)


F2_ae = slater(r, ae[1]**2, 2)
G1_ae = slater(r, ae[0] * ae[1], 1)
assert abs(F2_ae / slater_poisson(u_nodes[1]**2, 2) - 1) < 1e-6
assert abs(G1_ae / slater_poisson(u_nodes[0] * u_nodes[1], 1) - 1) < 1e-6

# Multiplets by diagonalization in the Fock space of one s and three p orbitals
ct, wt = np.polynomial.legendre.leggauss(5)
phi = 2 * np.pi * np.arange(8) / 8
cos_t, ph = [a.ravel() for a in np.meshgrid(ct, phi, indexing="ij")]
sphere_w = np.repeat(wt, 8) * 2 * np.pi / 8
sin_t = np.sqrt(1 - cos_t**2)
unit = np.array([sin_t * np.cos(ph), sin_t * np.sin(ph), cos_t])
harm = np.vstack([np.ones_like(ph), np.sqrt(3) * unit]) / np.sqrt(4 * np.pi)
pair = np.einsum("ag,bg,g->abg", harm, harm, sphere_w)
cosine = unit.T @ unit
eri = sum(val * np.einsum("abg,gh,cdh->abcd", pair, eval_legendre(k, cosine),
                          pair, optimize=True)
          for k, val in ((1, G1_ae), (2, F2_ae)))
lower, parity = np.array([[0., 1.], [0., 0.]]), np.diag([1., -1.])
annihilate = []
for i in range(8):
    op = np.eye(1)
    for j in range(8):
        op = np.kron(op, parity if j < i else lower if j == i else np.eye(2))
    annihilate.append(op)
E = [[sum(annihilate[2 * i + s].T @ annihilate[2 * j + s] for s in (0, 1))
      for j in range(4)] for i in range(4)]
H = np.zeros((256, 256))
for i, j, k, m in np.argwhere(np.abs(eri) > 1e-12):
    H += 0.5 * eri[i, j, k, m] * (E[i][j] @ E[k][m] - (j == k) * E[i][m])
n_s = np.rint(np.diag(E[0][0]))
n_p = np.rint(sum(np.diag(E[i][i]) for i in (1, 2, 3)))


def configuration_levels(s_count, p_count):
    pick = np.flatnonzero((n_s == s_count) & (n_p == p_count))
    return np.linalg.eigvalsh(H[np.ix_(pick, pick)])


lev = configuration_levels(2, 2)                  # 9 x 3P, 5 x 1D, 1 x 1S
assert len(lev) == 15 and np.ptp(lev[:9]) < 1e-9 and np.ptp(lev[9:14]) < 1e-9
assert abs(lev[9] - lev[0] - 6 / 25 * F2_ae) < 1e-9
assert abs(lev[14] - lev[0] - 3 / 5 * F2_ae) < 1e-9
lev = configuration_levels(1, 3)                  # lowest: 5 x 5S
assert len(lev) == 40 and np.ptp(lev[:5]) < 1e-9 and lev[5] - lev[0] > 1e-3
assert np.sum(np.abs(lev - lev[0] - 4 / 3 * G1_ae) < 1e-9) == 3

# Pseudo-orbitals
gx, gw = np.polynomial.legendre.leggauss(80)
t_gauss, w_gauss = (gx + 1) / 2, gw / 2
powers = np.arange(0, 13, 2)
deriv_table = np.array([[perm(int(e), m) for e in powers] for m in range(5)], float)
free = [0, 3, 4, 5, 6]


def pseudo_exponent(l, rc):
    """Polynomial p(r/rc) of u = r^(l+1) exp(p) inside rc."""
    f = Chebyshev.interpolate(lambda q: u_ae(q, l) / q**(l + 1), 16,
                              domain=[rc - 0.3, rc + 0.3])
    f0 = f(rc)
    g1, g2, g3, g4 = [f.deriv(m)(rc) / f0 for m in (1, 2, 3, 4)]
    p1 = g1
    p2 = g2 - p1**2
    p3 = g3 - 3 * p1 * p2 - p1**3
    p4 = g4 - 4 * p1 * p3 - 3 * p2**2 - 6 * p1**2 * p2 - p1**4
    target = np.array([np.log(f0), p1, p2, p3, p4]) * rc**np.arange(5)
    norm_ae = rc * np.sum(w_gauss * u_ae(rc * t_gauss, l)**2)

    def coefficients(y):
        a = np.zeros(7)
        a[1], a[2] = y, -y**2 / (2 * l + 5)
        a[free] = np.linalg.solve(deriv_table[:, free],
                                  target - deriv_table[:, 1:3] @ a[1:3])
        return a

    def norm_error(y):
        p = (t_gauss[:, None]**powers) @ coefficients(y)
        dens = (rc * t_gauss)**(2 * l + 2) * np.exp(np.minimum(2 * p, 600))
        return np.log(rc * np.sum(w_gauss * dens) / norm_ae)

    ys = np.linspace(-20, 20, 402)
    vals = np.array([norm_error(y) for y in ys])
    roots = [brentq(norm_error, ys[i], ys[i + 1], xtol=1e-13)
             for i in np.flatnonzero(vals[:-1] * vals[1:] < 0)]
    assert roots
    full = np.zeros(13)
    full[::2] = coefficients(min(roots, key=abs))
    return Polynomial(full)


node, peak = {}, {}
for l in (0, 1):
    near = ae[l][1:3001]
    node[l] = r[1 + np.flatnonzero(near[:-1] * near[1:] < 0)[-1]]
    peak[l] = r[np.argmax(ae[l])]

rows, parts = [], []
worst_level = worst_integral = worst_norm = 0.0
for rc in (1.4, 1.6, 1.8, 2.0, 2.2, 2.4, 2.6):
    assert rc > max(node.values())
    cut = int(round(rc / step))
    ps, eigen_u = {}, {}
    for l in (0, 1):
        p = pseudo_exponent(l, rc)
        ps[l] = ae[l].copy()
        ps[l][:cut] = r[:cut]**(l + 1) * np.exp(p(r[:cut] / rc))
        assert np.all(ps[l][1:5001] > 0)          # nodeless
        worst_norm = max(worst_norm, abs(integral(r, ps[l]**2) - 1))
        v_ps = v_ks.copy()
        inside = rg < rc
        q = rg[inside]
        d1, d2 = p.deriv(1)(q / rc) / rc, p.deriv(2)(q / rc) / rc**2
        v_ps[inside] = eps[l] + (l + 1) * d1 / q + 0.5 * (d2 + d1**2)
        level, vec = radial_states(v_ps, l, 1)
        worst_level = max(worst_level, abs(level[0] - eps[l]))
        eigen_u[l] = vec[0]
    row, part = [rc], [rc]
    for a, b, k, ref in ((1, 1, 2, F2_ae), (0, 1, 1, G1_ae)):
        rho_ae, rho_ps = ae[a] * ae[b], ps[a] * ps[b]
        value = slater(r, rho_ps, k)
        check = slater_poisson(eigen_u[a] * eigen_u[b], k)
        worst_integral = max(worst_integral, abs(value / check - 1))
        ri = r[:cut + 1]
        m_ae = integral(ri, rho_ae[:cut + 1] * ri**k)
        m_ps = integral(ri, rho_ps[:cut + 1] * ri**k)
        outer = integral(r[cut:], rho_ae[cut:] / r[cut:]**(k + 1))
        far = 2 * (m_ps - m_ae) * outer
        inner = slater(ri, rho_ps[:cut + 1], k) - slater(ri, rho_ae[:cut + 1], k)
        assert abs(value - ref - far - inner) < 1e-6
        row += [value, value - ref]
        part += [m_ae, m_ps, far, inner]
    rows.append(row)
    parts.append(part)
assert worst_norm < 1e-6
# The potential has a jump in its third derivative at rc, which limits the
# spectral grid; hence the looser tolerances here.
assert worst_level < 1e-4 and worst_integral < 2e-4

print(f"Si, Z = {Z}, exchange-only LDA; 1 hartree = {EV:.5f} eV")
print(f"total energy = {total:.5f} hartree, -E/T = {-total / kinetic:.8f}")
for l, name in ((0, "3s"), (1, "3p")):
    print(f"{name}: level = {eps[l] * EV:.4f} eV, outermost node = {node[l]:.3f} bohr,"
          f" peak = {peak[l]:.3f} bohr")
print(f"AE F2(3p,3p) = {F2_ae * EV:.4f} eV, AE G1(3s,3p) = {G1_ae * EV:.4f} eV")
print(f"AE 3p2: 1D-3P = {6 / 25 * F2_ae * EV:.4f} eV,"
      f" 1S-3P = {3 / 5 * F2_ae * EV:.4f} eV")
print(f"AE 3s3p3: 3S-5S = {4 / 3 * G1_ae * EV:.4f} eV")
print("Pseudo F2 and errors PS-AE (rc in bohr, energies in eV)")
print("  rc      F2     dF2   dF2/F2(%)  d(1D-3P)  d(1S-3P)")
for rc, f2, df, g1, dg in rows:
    print(f"{rc:4.1f} {f2 * EV:8.4f} {df * EV:8.4f} {100 * df / F2_ae:8.3f}"
          f" {6 / 25 * df * EV:10.4f} {3 / 5 * df * EV:9.4f}")
print("Pseudo G1 and errors PS-AE (rc in bohr, energies in eV)")
print("  rc      G1     dG1   dG1/G1(%)  d(3S-5S)")
for rc, f2, df, g1, dg in rows:
    print(f"{rc:4.1f} {g1 * EV:8.4f} {dg * EV:8.4f} {100 * dg / G1_ae:8.3f}"
          f" {4 / 3 * dg * EV:10.4f}")
print("F2: r^2 moment of u_p^2 inside rc (bohr^2); parts of dF2 (eV)")
print("  rc    M2 AE    M2 PS   moment part  inner part")
for p in parts:
    print(f"{p[0]:4.1f} {p[1]:8.5f} {p[2]:8.5f} {p[3] * EV:10.4f} {p[4] * EV:10.4f}")
print("G1: r moment of u_s u_p inside rc (bohr); parts of dG1 (eV)")
print("  rc    M1 AE    M1 PS   moment part  inner part")
for p in parts:
    print(f"{p[0]:4.1f} {p[5]:8.5f} {p[6]:8.5f} {p[7] * EV:10.4f} {p[8] * EV:10.4f}")
print(f"largest PS level deviation on rediagonalization = {worst_level * EV:.1e} eV")
print(f"largest relative PS integral deviation, two routes = {worst_integral:.1e}")
print("tests ok")
```

Output:

```
Si, Z = 14, exchange-only LDA; 1 hartree = 27.21139 eV
total energy = -287.14529 hartree, -E/T = 1.00000000
3s: level = -9.7722 eV, outermost node = 0.724 bohr, peak = 1.782 bohr
3p: level = -3.2059 eV, outermost node = 0.718 bohr, peak = 2.166 bohr
AE F2(3p,3p) = 4.2118 eV, AE G1(3s,3p) = 6.0821 eV
AE 3p2: 1D-3P = 1.0108 eV, 1S-3P = 2.5271 eV
AE 3s3p3: 3S-5S = 8.1095 eV
Pseudo F2 and errors PS-AE (rc in bohr, energies in eV)
  rc      F2     dF2   dF2/F2(%)  d(1D-3P)  d(1S-3P)
 1.4   4.2630   0.0512    1.215     0.0123    0.0307
 1.6   4.2822   0.0704    1.671     0.0169    0.0422
 1.8   4.2920   0.0802    1.904     0.0192    0.0481
 2.0   4.2951   0.0833    1.978     0.0200    0.0500
 2.2   4.2938   0.0820    1.946     0.0197    0.0492
 2.4   4.2900   0.0781    1.855     0.0188    0.0469
 2.6   4.2855   0.0736    1.748     0.0177    0.0442
Pseudo G1 and errors PS-AE (rc in bohr, energies in eV)
  rc      G1     dG1   dG1/G1(%)  d(3S-5S)
 1.4   6.2109   0.1287    2.117     0.1717
 1.6   6.2392   0.1571    2.583     0.2095
 1.8   6.2456   0.1635    2.688     0.2180
 2.0   6.2368   0.1547    2.544     0.2063
 2.2   6.2174   0.1353    2.224     0.1804
 2.4   6.1911   0.1089    1.791     0.1453
 2.6   6.1611   0.0790    1.298     0.1053
F2: r^2 moment of u_p^2 inside rc (bohr^2); parts of dF2 (eV)
  rc    M2 AE    M2 PS   moment part  inner part
 1.4  0.09321  0.10359     0.0396     0.0116
 1.6  0.21044  0.22455     0.0421     0.0283
 1.8  0.39494  0.41122     0.0370     0.0432
 2.0  0.65135  0.66842     0.0292     0.0541
 2.2  0.97755  0.99419     0.0212     0.0608
 2.4  1.36616  1.38138     0.0144     0.0638
 2.6  1.80644  1.81964     0.0092     0.0644
G1: r moment of u_s u_p inside rc (bohr); parts of dG1 (eV)
  rc    M1 AE    M1 PS   moment part  inner part
 1.4  0.11654  0.12797     0.1012     0.0276
 1.6  0.22262  0.23660     0.0999     0.0572
 1.8  0.36252  0.37716     0.0819     0.0816
 2.0  0.52706  0.54080     0.0589     0.0959
 2.2  0.70571  0.71714     0.0369     0.0984
 2.4  0.88866  0.89653     0.0190     0.0900
 2.6  1.06795  1.07123     0.0059     0.0731
largest PS level deviation on rediagonalization = 2.7e-04 eV
largest relative PS integral deviation, two routes = 3.3e-05
tests ok
```
